# Do several cerium 3d peaks prove that ceria is partly reduced?: a program that tests the result

```python
"""Ce 3d photoemission of stoichiometric ceria: three-configuration model.

Result under test: configurations f0, f1L, f2L2 (L = oxygen hole) give three
final energies per 3d spin-orbit component. The lower two always have weight;
the highest loses its weight only at one accidental core-hole attraction.
Symbols (eV): D = f level above the oxygen level, U = f-f repulsion,
Q = core-hole attraction per f electron, V = hopping per spin-orbital.
All configurations of the stoichiometric site have the same electron count.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq

NF = 14
D, U, Q, V = 1.5, 10.0, 12.0, 0.75
BAND_WIDTH, CORE_SPLITTING, FWHM = 3.0, 18.5, 2.0


def chain(max_f, level, repulsion, pull, hopping):
    """Symmetric states with 0..max_f f electrons and as many holes."""
    n = np.arange(max_f + 1)
    diagonal = n * (level - pull) + repulsion * n * (n - 1) / 2
    m = n[1:]
    off = -hopping * np.sqrt(m * (NF - m + 1))
    return np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)


def spectrum(initial, final):
    """Final energies and sudden-approximation weights, merged if degenerate."""
    ground = np.linalg.eigh(initial)[1][:, 0]
    energies, vectors = np.linalg.eigh(final)
    weights = (vectors.T @ ground) ** 2
    lines = []
    for energy, weight in zip(energies, weights):
        if lines and abs(energy - lines[-1][0]) < 1e-7:
            lines[-1][1] += weight
        else:
            lines.append([energy, weight])
    lines = np.array([line for line in lines if line[1] > 1e-12])
    return lines[:, 0], lines[:, 1]


def move_electron(state, source, target):
    """Apply create(target) annihilate(source) with fermion signs."""
    swaps = (state & ((1 << source) - 1)).bit_count()
    state ^= 1 << source
    swaps += (state & ((1 << target) - 1)).bit_count()
    return state | (1 << target), (-1) ** swaps


def determinants(band, max_f=2, extra_electron=False):
    """Hamiltonian without core hole in all determinants reached by hopping."""
    levels = len(band)
    f_mask = (1 << NF) - 1
    start = ((1 << (NF * levels)) - 1) << NF
    if extra_electron:
        start |= 1
    states, index, hops = [start], {start: 0}, []
    for state in states:
        for flavour in range(NF):
            for k in range(levels):
                orbital = NF + flavour * levels + k
                in_band = (state >> orbital) & 1
                in_f = (state >> flavour) & 1
                if in_band == in_f:
                    continue
                source, target = ((orbital, flavour) if in_band
                                  else (flavour, orbital))
                new, sign = move_electron(state, source, target)
                if (new & f_mask).bit_count() > max_f:
                    continue
                if new not in index:
                    index[new] = len(states)
                    states.append(new)
                hops.append((index[new], index[state], sign))
    matrix = np.zeros((len(states), len(states)))
    for row, column, sign in hops:
        matrix[row, column] += sign * V / np.sqrt(levels)
    occupation = np.array([[(s >> f) & 1 for f in range(NF)] for s in states])
    for i, state in enumerate(states):
        count = occupation[i].sum()
        holes = sum(band[k] for f in range(NF) for k in range(levels)
                    if not (state >> (NF + f * levels + k)) & 1)
        matrix[i, i] = count * D + U * count * (count - 1) / 2 - holes
    return matrix, occupation


def band_matrices(band):
    """Collective f0, f1L, f2L2 states for several oxygen levels."""
    levels = len(band)
    pairs = [(i, j) for i in range(levels) for j in range(i, levels)]
    size = 1 + levels + len(pairs)
    matrix, count = np.zeros((size, size)), np.zeros(size)
    hop = V / np.sqrt(levels)
    for i, energy in enumerate(band):
        matrix[1 + i, 1 + i], count[1 + i] = D - energy, 1
        matrix[0, 1 + i] = matrix[1 + i, 0] = -np.sqrt(NF) * hop
    for p, (i, j) in enumerate(pairs):
        row = 1 + levels + p
        matrix[row, row], count[row] = 2 * D + U - band[i] - band[j], 2
        coupling = -np.sqrt((NF - 1) * (2 if i == j else 1)) * hop
        for one in {i, j}:
            matrix[row, 1 + one] = matrix[1 + one, row] = coupling
    return matrix, matrix - Q * np.diag(count)


def broadened(lines, grid):
    half = FWHM / 2
    shape = half / np.pi / ((grid[:, None] - lines[0]) ** 2 + half ** 2)
    return shape @ lines[1]


def visible_maxima(lines):
    """Local maxima higher than 5 percent of the tallest."""
    grid = np.arange(lines[0].min() - 5, lines[0].max() + 5, 0.02)
    y = broadened(lines, grid)
    peak = (y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])
    return int(np.sum(peak & (y[1:-1] > 0.05 * y.max())))


def accidental_pull(level, repulsion, hopping):
    ground = np.linalg.eigvalsh(chain(2, level, repulsion, 0, hopping))[0]
    return (level + (2 * level + repulsion) / 2 - ground
            + 2 * NF * hopping ** 2 / ground)


# Three-state model and explicit determinant calculation.
initial, final = chain(2, D, U, 0, V), chain(2, D, U, Q, V)
ground_energies, ground_vectors = np.linalg.eigh(initial)
ground = ground_vectors[:, 0] * np.sign(ground_vectors[0, 0])
final_vectors = np.linalg.eigh(final)[1]
lines = spectrum(initial, final)
det_initial, det_occ = determinants([0.0])
det_final = det_initial - Q * np.diag(det_occ.sum(axis=1))
det_lines = spectrum(det_initial, det_final)
assert len(det_lines[0]) == 3

# Cubic equation and explicit vectors against the determinant result.
v1, v2 = np.sqrt(NF) * V, np.sqrt(2 * (NF - 1)) * V


def cubic_states(b1, b2):
    roots = np.sort(np.roots([1, -(b1 + b2), b1 * b2 - v1**2 - v2**2,
                              v1**2 * b2]).real)
    vectors = np.array([[1, -x / v1, -v2 * x / (v1 * (b2 - x))]
                        for x in roots])
    return roots, vectors / np.linalg.norm(vectors, axis=1)[:, None]


formula_ground = cubic_states(D, 2 * D + U)[1][0]
formula_energies, formula_vectors = cubic_states(D - Q, 2 * D + U - 2 * Q)
formula_weights = (formula_vectors @ formula_ground) ** 2
assert np.allclose(formula_energies, det_lines[0], atol=1e-8)
assert np.allclose(formula_weights, det_lines[1], atol=1e-8)

# Sum rules, evaluated with determinant lines and model ground state.
n = np.arange(3)
mean_n = ground**2 @ n
var_n = ground**2 @ n**2 - mean_n**2
mean_energy = det_lines[1] @ det_lines[0]
variance = det_lines[1] @ (det_lines[0] - mean_energy) ** 2
assert np.isclose(mean_energy, ground_energies[0] - Q * mean_n, atol=1e-8)
assert np.isclose(variance, Q**2 * var_n, atol=1e-7)

# Hybridization and core-hole attraction are both needed.
assert len(spectrum(chain(2, D, U, 0, 0), chain(2, D, U, Q, 0))[0]) == 1
assert len(spectrum(initial, initial)[0]) == 1

# Weight theorem for random parameters, including negative f levels.
rng = np.random.default_rng(7)
smallest_lower, accidental_cases = 1.0, 0
for _ in range(1500):
    d, u, q, v = rng.uniform([-4, 2, 1, 0.3], [5, 14, 15, 1.5])
    start = np.linalg.eigh(chain(2, d, u, 0, v))[1][:, 0]
    end = np.linalg.eigh(chain(2, d, u, q, v))[1]
    smallest_lower = min(smallest_lower, ((end[:, :2].T @ start) ** 2).min())
    special = accidental_pull(d, u, v)
    if special > 0.5:
        top = np.linalg.eigh(chain(2, d, u, special, v))[1][:, 2]
        assert (top @ start) ** 2 < 1e-16
        accidental_cases += 1
assert smallest_lower > 1e-10 and accidental_cases > 100


def top_overlap(pull):
    top = np.linalg.eigh(chain(2, D, U, pull, V))[1][:, 2]
    return top @ ground * np.sign(top[0])


q_special = brentq(top_overlap, 1.0, Q)
assert np.isclose(q_special, accidental_pull(D, U, V), atol=1e-8)

# One extra electron: with at most one oxygen hole (f1 and f2L) the reduced
# ion has two lines. The stoichiometric site keeps up to two holes. Adding f3L2
# here changes the weights from 0.67/0.33 to 0.56/0.44 and gives a weak third
# line.
red_initial, red_occ = determinants([0.0], extra_electron=True)
red_final = red_initial - Q * np.diag(red_occ.sum(axis=1))
red_lines = spectrum(red_initial, red_final)
t = np.sqrt(NF - 1) * V
gap_i, gap_f = D + U, D + U - Q
root = np.sqrt(gap_f**2 / 4 + t**2)
red_formula = D - Q + gap_f / 2 + np.array([-root, root])
angle = (np.arctan2(2 * t, gap_i) - np.arctan2(2 * t, gap_f)) / 2
assert len(red_lines[0]) == 2
assert np.allclose(red_lines[0], red_formula, atol=1e-8)
assert np.allclose(red_lines[1], [np.cos(angle)**2, np.sin(angle)**2])
red_ground = np.linalg.eigvalsh(red_initial)[0]
red_offset = ((red_lines[0] - red_ground)
              - (lines[0][0] - ground_energies[0]))

# Both core spin-orbit components.
both = (np.concatenate([lines[0], lines[0] + CORE_SPLITTING]),
        np.concatenate([0.6 * lines[1], 0.4 * lines[1]]))
assert visible_maxima(lines) == 3 and visible_maxima(both) == 6

# Check the extended matrices before using them to size neglected effects.
three_initial, three_occ = determinants([0.0], max_f=3)
three_lines = spectrum(three_initial,
                       three_initial - Q * np.diag(three_occ.sum(axis=1)))
chain_three = spectrum(chain(3, D, U, 0, V), chain(3, D, U, Q, V))
assert np.allclose(three_lines, chain_three, atol=1e-7)
small_band = np.array([-0.75, 0.75])
band_det, band_occ = determinants(small_band)
band_det_lines = spectrum(band_det,
                          band_det - Q * np.diag(band_occ.sum(axis=1)))
band_lines_small = spectrum(*band_matrices(small_band))
test_grid = np.linspace(-25, 10, 200)
assert np.allclose(broadened(band_det_lines, test_grid),
                   broadened(band_lines_small, test_grid), atol=1e-8)

points = 30
band = ((np.arange(points) + 0.5) / points - 0.5) * BAND_WIDTH
exchange_pull = Q + np.repeat([0.5, -0.5], NF // 2)
all_f = spectrum(chain(NF, D, U, 0, V), chain(NF, D, U, Q, V))
variants = {
    "three-state model": lines,
    "all f counts": all_f,
    "3 eV oxygen band": spectrum(*band_matrices(band)),
    "final hopping -20%": spectrum(initial, chain(2, D, U, Q, 0.8 * V)),
    "exchange-like +-0.5 eV": spectrum(
        det_initial, det_initial - np.diag(det_occ @ exchange_pull)),
}
cuts = (lines[0][1:] + lines[0][:-1]) / 2

print(f"Inputs D, U, Q, V: {D:.2f}, {U:.2f}, {Q:.2f}, {V:.2f} eV")
print(f"Couplings v1, v2: {v1:.3f}, {v2:.3f} eV")
print("Initial diagonal energies:", np.round(np.diag(initial), 3), "eV")
print("Final diagonal energies:", np.round(np.diag(final), 3), "eV")
print(f"Ground energy: {ground_energies[0]:.4f} eV")
print("Ground amplitudes f0, f1L, f2L2:", np.round(ground, 4))
print("Ground probabilities f0, f1L, f2L2:", np.round(ground**2, 4))
print(f"Mean f count: {mean_n:.4f}; variance: {var_n:.4f}")
for i in range(3):
    print(f"Line {i+1}: E={lines[0][i]:.4f} eV; relative binding="
          f"{lines[0][i]-lines[0][0]:.3f} eV; weight={lines[1][i]:.4f}")
    print("  composition f0, f1L, f2L2:", np.round(final_vectors[:, i]**2, 4))
print(f"Mean final energy: {mean_energy:.4f} eV; rms width: "
      f"{np.sqrt(variance):.4f} eV")
print(f"Accidental Q*: {q_special:.4f} eV")
print(f"False reduced fraction from lower two lines: {1-lines[1][2]:.4f}")
print(f"Random tests: 1500; positive-Q* tests: {accidental_cases}")
print(f"Core splitting: {CORE_SPLITTING:.1f} eV; FWHM: {FWHM:.1f} eV")
print("Six relative binding energies:",
      np.round(np.sort(both[0]) - both[0].min(), 3), "eV")
print("Visible maxima, one component / both:",
      visible_maxima(lines), "/", visible_maxima(both))
print("Ce3+ line positions from lowest Ce4+ line:",
      np.round(red_offset, 3), "eV")
print("Ce3+ line weights:", np.round(red_lines[1], 4))
print(f"Ce3+ line separation: {np.diff(red_lines[0])[0]:.3f} eV")
print("Neglected effects: group weights; separations from lowest group; maxima")
for name, result in variants.items():
    group = np.digitize(result[0], cuts)
    share = np.bincount(group, result[1], minlength=3)
    centre = np.bincount(group, result[1] * result[0], minlength=3) / share
    print(f"{name}: {np.round(share, 3)}; "
          f"{np.round(centre[1:]-centre[0], 2)} eV; {visible_maxima(result)}")
print("All-f-count lines above 1% weight (final energy in eV, weight):")
for energy, weight in zip(*all_f):
    if weight > 0.01:
        print(f"  {energy:.3f} eV, {weight:.4f}")
excitation = np.diff(np.linalg.eigvalsh(det_initial)[:2])[0]
thermal = boltzmann * 300 / charge
print(f"Lowest initial excitation: {excitation:.3f} eV; "
      f"less half band width: {excitation-BAND_WIDTH/2:.3f} eV")
print(f"Thermal energy at 300 K: {thermal:.5f} eV")
print("checks complete")
```

It prints:

```
Inputs D, U, Q, V: 1.50, 10.00, 12.00, 0.75 eV
Couplings v1, v2: 2.806, 3.824 eV
Initial diagonal energies: [ 0.   1.5 13. ] eV
Final diagonal energies: [  0.  -10.5 -11. ] eV
Ground energy: -2.5407 eV
Ground amplitudes f0, f1L, f2L2: [0.7314 0.6622 0.163 ]
Ground probabilities f0, f1L, f2L2: [0.535  0.4385 0.0266]
Mean f count: 0.4916; variance: 0.3030
Line 1: E=-14.8396 eV; relative binding=0.000 eV; weight=0.4571
  composition f0, f1L, f2L2: [0.0176 0.4932 0.4892]
Line 2: E=-7.4445 eV; relative binding=7.395 eV; weight=0.2530
  composition f0, f1L, f2L2: [0.0618 0.435  0.5032]
Line 3: E=0.7841 eV; relative binding=15.624 eV; weight=0.2899
  composition f0, f1L, f2L2: [0.9206 0.0719 0.0076]
Mean final energy: -8.4398 eV; rms width: 6.6058 eV
Accidental Q*: 4.3415 eV
False reduced fraction from lower two lines: 0.7101
Random tests: 1500; positive-Q* tests: 1465
Core splitting: 18.5 eV; FWHM: 2.0 eV
Six relative binding energies: [ 0.     7.395 15.624 18.5   25.895 34.124] eV
Visible maxima, one component / both: 3 / 6
Ce3+ line positions from lowest Ce4+ line: [-2.063  3.369] eV
Ce3+ line weights: [0.6702 0.3298]
Ce3+ line separation: 5.431 eV
Neglected effects: group weights; separations from lowest group; maxima
three-state model: [0.457 0.253 0.29 ]; [ 7.4  15.62] eV; 3
all f counts: [0.379 0.32  0.301]; [ 6.92 16.29] eV; 3
3 eV oxygen band: [0.478 0.259 0.263]; [ 7.35 15.95] eV; 3
final hopping -20%: [0.432 0.231 0.336]; [ 5.99 14.49] eV; 3
exchange-like +-0.5 eV: [0.458 0.253 0.289]; [ 7.38 15.61] eV; 3
All-f-count lines above 1% weight (final energy in eV, weight):
  -15.654 eV, 0.3791
  -8.735 eV, 0.3202
  -0.741 eV, 0.0420
  0.861 eV, 0.2586
Lowest initial excitation: 3.481 eV; less half band width: 1.981 eV
Thermal energy at 300 K: 0.02585 eV
checks complete
```
